Dear Marta,

You asked where the gaps in the hydrogen-atom energy spectrum should lie when electrons dissociate H$_2$ in your plasma source from a vibrationally excited level. I have set it out as a problem with its solution.

\section*{Problem}

An electron excites H$_2$ from the vibrational level $v$ of its ground electronic state to a repulsive state, and the molecule separates into two H atoms. Use the following model.

\begin{itemize}
\item Each atom has the mass $m_{\mathrm H}=1.008$ amu (given).
\item The lower curve is harmonic about the distance $R_e$, with an assumed quantum $\hbar\omega=0.5$ eV.
\item The upper curve is a straight line, $V(R)=W_0-F(R-R_e)$, with assumed $W_0=8$ eV and assumed $F=15$ eV/\AA. Its energy zero is two separated atoms at rest.
\item The electronic part of the excitation amplitude depends neither on $R$ nor on the energy released.
\item The molecule is at rest and does not rotate, and the electron transfers neither momentum nor angular momentum to the nuclei as a whole.
\end{itemize}

Let $W$ be the kinetic energy release, the sum of the kinetic energies of the two atoms far apart.

(a) Derive the probability density $P_v(W)$ in the reflection approximation.

(b) Find its mean and standard deviation for $v=1$ to 5.

(c) Find the releases at which it vanishes, and the corresponding energies of one atom.

(d) Find how far the first correction to the approximation moves these zeros.

(e) The five levels are now equally populated, without coherence between them. Does the summed spectrum keep a zero?

\section*{Solution}

\subsection*{(a) The density}

Let $\chi_v(R)$ be the normalised vibrational function of the lower state, and $\psi_W(R)$ the real nuclear function of the upper state at energy $W$. I normalise the latter in energy, $\int\psi_W\psi_{W'}\,dR=\delta(W-W')$. Since the electronic factor is constant, the density of the release is the squared overlap,
\begin{equation}
P_v(W)=\left|\int \psi_W(R)\,\chi_v(R)\,dR\right|^2 .
\label{overlap}
\end{equation}
The functions $\psi_W$ form a complete set, so $P_v$ integrates to 1.

Define the turning point $R_W$ by $V(R_W)=W$. On the straight line $V(R)-W=-F(R-R_W)$, and the Schr\"odinger equation with the reduced mass $\mu$ reads
\begin{equation}
-\frac{\hbar^2}{2\mu}\,\psi_W''=F\,(R-R_W)\,\psi_W .
\end{equation}
The solution that decays on the forbidden side, $R<R_W$, is an Airy function:
\begin{equation}
\psi_W(R)=\frac{1}{\ell\sqrt F}\,
\mathrm{Ai}\!\left(\frac{R_W-R}{\ell}\right),
\qquad
\ell=\left(\frac12\,\frac{\hbar^2}{\mu F}\right)^{1/3}.
\label{airy}
\end{equation}
The prefactor follows from the closure relation $\int\mathrm{Ai}(s-a)\,\mathrm{Ai}(s-b)\,ds=\delta(a-b)$. If the prefactor is called $N$, the overlap of two such functions is $N^2\ell\,\delta((R_W-R_{W'})/\ell)$. With $R_W-R_{W'}=-(W-W')/F$ this equals $FN^2\ell^2\,\delta(W-W')$, so $N=1/(\ell\sqrt F)$.

Put (\ref{airy}) into the overlap and substitute $u=(R_W-R)/\ell$:
\begin{equation}
\int\psi_W\chi_v\,dR=\frac{1}{\sqrt F}\int_{-\infty}^{\infty}
\mathrm{Ai}(u)\,\chi_v(R_W-\ell u)\,du .
\end{equation}
Now expand $\chi_v$ in powers of $\ell u$. The moments of Ai come from $\int\mathrm{Ai}(u)\,e^{pu}du=e^{p^3/3}$, valid for $p>0$, in the limit $p\to0$. The zeroth moment is 1, the first and second vanish, and the third is 2. Hence
\begin{equation}
\int\psi_W\chi_v\,dR=\frac{1}{\sqrt F}
\left[\chi_v(R_W)-\frac{\ell^3}{3}\,\chi_v'''(R_W)+\dots\right].
\label{series}
\end{equation}
The reflection approximation keeps the first term:
\begin{equation}
P_v(W)=\frac{|\chi_v(R_W)|^2}{|dV/dR|_{R_W}} .
\label{reflection}
\end{equation}
For a bent repulsive curve the same steps give (\ref{reflection}) when the tangent at $R_W$ can replace the curve over the region that contributes to the overlap. The slope is then taken at $R_W$. The denominator is the factor that turns a density in $R$ into a density in $W$.

For the harmonic lower curve define the length $b$ and the scaled coordinate $\xi$ by
\begin{equation}
b=\sqrt{\frac{\hbar}{\mu\omega}},\qquad
\xi=\frac{R_W-R_e}{b}=\frac{W_0-W}{Fb}.
\end{equation}
With the Hermite polynomials $H_v$, equation (\ref{reflection}) becomes
\begin{equation}
P_v(W)=\frac{1}{Fb}\,
\frac{H_v(\xi)^2\,e^{-\xi^2}}{2^v\,v!\,\sqrt\pi}.
\label{Pv}
\end{equation}
A short distance, $\xi<0$, gives a large release. The vibrational density thus appears on the energy axis reversed and stretched by the slope.

\subsection*{(b) Scale, mean and width}

The reduced mass of two equal atoms is $\mu=m_{\mathrm H}/2=0.504$ amu, which gives $\hbar^2/\mu=8.29$ meV\,\AA$^2$. Then
\begin{equation}
b=\sqrt{\frac{\hbar^2/\mu}{\hbar\omega}}
=\sqrt{\frac{8.29\ \mathrm{meV}\,\mbox{\AA}^2}
{500\ \mathrm{meV}}}
=0.129\ \mbox{\AA}.
\end{equation}
The energy that corresponds to one unit of $\xi$ is
\begin{equation}
Fb=(15\ \mathrm{eV}/\mbox{\AA})\,(0.129\ \mbox{\AA})
=1.93\ \mathrm{eV}.
\end{equation}

In an oscillator level $\langle\xi\rangle=0$ and $\langle\xi^2\rangle=v+\frac12$. The reflected density therefore has the mean $W_0=8$ eV for each $v$, and the standard deviation
\begin{equation}
\sigma_v=Fb\sqrt{v+\textstyle\frac12}.
\end{equation}
For $v=1,2,3,4,5$ this is 2.37, 3.05, 3.61, 4.10 and 4.53 eV. Setting $v=0$ in (\ref{Pv}) gives a Gaussian with $\sigma_0=F\sqrt{\hbar/(2\mu\omega)}=1.37$ eV.

For $v=1$ the density is proportional to $\xi^2e^{-\xi^2}$. Its derivative vanishes at the maxima $\xi=\pm1$, so the two peaks lie at $W_0\pm Fb$, that is, at 6.07 and 9.93 eV. Each has the height $2/(e\sqrt\pi\,Fb)=0.215$ eV$^{-1}$.

The straight line assigns a negative release to distances beyond $R_e+W_0/F$. For $v=5$, integrating (\ref{Pv}) over $W<0$ gives a probability of 0.070\,\%. That part of the density belongs to the straight-line model and describes no pair of free atoms.

\subsection*{(c) The reflected nodes}

The zeros of (\ref{Pv}) are those of $H_v$. Up to constant factors the polynomials are
\begin{equation}
\begin{array}{l}
H_1\propto\xi,\qquad H_2\propto\xi^2-\frac12,\qquad
H_3\propto\xi\left(\xi^2-\frac32\right),\\
H_4\propto\left(\xi^2-\frac32\right)^2-\frac32,\qquad
H_5\propto\xi\left[\left(\xi^2-\frac52\right)^2-\frac52\right].
\end{array}
\end{equation}
The nonzero roots satisfy $\xi^2=\frac12$ for $v=2$, $\xi^2=\frac32$ for $v=3$, $\xi^2=\frac32\pm\sqrt{3/2}$ for $v=4$ and $\xi^2=\frac52\pm\sqrt{5/2}$ for $v=5$. For odd $v$ there is also the root $\xi=0$. Level $v$ thus gives $v$ zeros, at $W=W_0-Fb\,\xi$.

Your analyser sees one atom, so the release has to be divided. Let fragments A and B have masses $m_A$ and $m_B$. With the centre of mass at rest they carry momenta of equal magnitude $p$, and their energies are $\frac12p^2/m_A$ and $\frac12p^2/m_B$. The share of A is
\begin{equation}
\frac{K_A}{W}=\frac{1/m_A}{1/m_A+1/m_B}=\frac{m_B}{m_A+m_B}.
\end{equation}
For H$_2$ this is one half, $K=W/2$. Since $dK=dW/2$, the density per unit atom energy at $K=W/2$ is $2P_v(W)$, and its zeros lie at half the releases found above.

The table lists the zeros in pairs $\pm|\xi|$. The subscripts $<$ and $>$ mark the members at lower and higher energy, which coincide for $\xi=0$. The last column belongs to part (d). All energies are in eV.

\begin{center}
\begin{tabular}{ccccccc}
\hline
$v$ & $|\xi|$ & $W_<$ & $W_>$ & $K_<$ & $K_>$ & $\delta W$\\
\hline
1 & 0 & 8.00 & 8.00 & 4.00 & 4.00 & 0.25\\
2 & 0.707 & 6.63 & 9.37 & 3.32 & 4.68 & 0.38\\
3 & 0 & 8.00 & 8.00 & 4.00 & 4.00 & 0.58\\
3 & 1.225 & 5.63 & 10.37 & 2.82 & 5.18 & 0.46\\
4 & 0.525 & 6.99 & 9.01 & 3.49 & 4.51 & 0.73\\
4 & 1.651 & 4.81 & 11.19 & 2.41 & 5.59 & 0.52\\
5 & 0 & 8.00 & 8.00 & 4.00 & 4.00 & 0.92\\
5 & 0.959 & 6.15 & 9.85 & 3.07 & 4.93 & 0.84\\
5 & 2.020 & 4.10 & 11.90 & 2.05 & 5.95 & 0.58\\
\hline
\end{tabular}
\end{center}

\subsection*{(d) The shift of the nodes}

The second term of (\ref{series}) moves the zeros. Let $R_i$ be a node of $\chi_v$, and let $T_i$ be the vibrational energy minus the lower potential at that point:
\begin{equation}
T_i=\hbar\omega\left(v+\textstyle\frac12\right)-\frac12\hbar\omega\,\xi_i^2 .
\end{equation}
The Schr\"odinger equation of the lower state is $\chi_v''=-k^2\chi_v$, with $\hbar^2k^2/(2\mu)=T_i$ at the node. Differentiating once and using $\chi_v(R_i)=0$ gives $\chi_v'''(R_i)=-k^2\chi_v'(R_i)$. To first order in $\ell^3$, the bracket in (\ref{series}) therefore vanishes at
\begin{equation}
R_W=R_i-\frac{\ell^3k^2}{3}.
\end{equation}
The turning point moves inward, so the release rises by $F$ times this distance. Since $F\ell^3=\hbar^2/(2\mu)$, the slope cancels:
\begin{equation}
\delta W_i=\frac{\hbar^2k^2}{6\mu}=\frac{T_i}{3}
=\frac{\hbar\omega}{6}\left(2v+1-\xi_i^2\right).
\label{shift}
\end{equation}
This is the last column of the table. Add it to either release of the pair, and add half of it to the atom energy.

The central zero can be checked against the full overlap (\ref{overlap}), integrated numerically with the Airy function (\ref{airy}), for which $\ell=0.0651$ \AA. I compared the amplitude at the shifted position with that at the unshifted position $W_0$. The ratio of magnitudes is 3.1\,\% for $v=1$, 2.7\,\% for $v=3$ and 4.4\,\% for $v=5$. In these three cases the corrected position lies much closer to a zero of the amplitude than $W_0$ does, in the sense of these ratios.

The mean release is also displaced. The $\psi_W$ are the complete set of eigenfunctions of the upper Hamiltonian, so the mean of $W$ over the full density (\ref{overlap}) is the expectation value of that Hamiltonian in $\chi_v$:
\begin{equation}
\langle W\rangle=\langle V\rangle+\langle T\rangle
=W_0+\frac{\hbar\omega}{4}(2v+1).
\end{equation}
Here $\langle T\rangle$ is the mean kinetic energy of the vibration, half of the level energy. Vertical excitation leaves it with the nuclei, while (\ref{reflection}) omits it. The full mean therefore lies above the reflected one by 0.375 eV for $v=1$ and by 1.38 eV for $v=5$.

\subsection*{(e) Equal populations}

Without coherence between the levels their densities add, and the summed spectrum is $\frac15\sum_{v=1}^{5}P_v(W)$. No term is negative, so a zero of the sum must be a zero of each term. The $v=1$ term vanishes at $W_0$ and at no other finite release. At $W_0$ the levels $v=2$ and $v=4$ contribute, because $H_2(0)=-2$ and $H_4(0)=12$. Equation (\ref{Pv}) gives
\begin{equation}
\frac15\left[P_2(W_0)+P_4(W_0)\right]
=\frac{1}{5\sqrt\pi\,Fb}\left(\frac12+\frac38\right)
=0.0511\ \mathrm{eV}^{-1}.
\end{equation}
In the reflection approximation the mixture has no zero. For $v=1$ alone the gap lies at an atom energy of 4.00 eV by reflection, and at 4.12 eV with the shift (\ref{shift}).

Yours,

Henrik